**Levels of a massive Dirac ribbon with infinite-mass walls**

The program tests $\tan(kW)=-2\hbar vk/\Delta$ for a ribbon of width $W$, gap $\Delta$ and velocity $v$, where $k$ is the transverse wave number and both walls have the mass sign of the interior. It propagates the original two-component equation across the ribbon and asserts that all levels found in an energy window agree with the formula, at zero and at one nonzero longitudinal momentum. It also asserts the wall spinor ratios, the zero-gap case, the results for the other mass signs, and the edge-to-centre density ratio. A plane-wave diagonalization of the ribbon with finite walls checks the finite-wall condition for electrons without a wall potential, and for electrons and holes with one. Direct time integration checks the interband tunnelling formula at a strong test field. For rough InSb quantum-well parameters and $W=20$ nm, the output gives a lowest conduction level of 0.1955 eV, which is 20.5 meV above the band edge. The remaining lines give further properties of the example and rough estimates for neglected effects, which are not tests of the material model. The Rashba energy scale is the coefficient times the lowest transverse wave number, not a level shift: at zero longitudinal momentum the first-order Rashba shift vanishes. The remote-band energy scale applies to a quadratic term that is symmetric between electrons and holes, and does not bound the effect of an asymmetric one.

## Numerical check

```python
"""
Result under test: a massive Dirac ribbon, 0 < x < W, with
  H = -i hv sx d/dx + hv q sy + m sz,   m = gap/2 > 0,
and walls of infinite positive mass has, at q = 0,
  tan(k W) = -2 hv k / gap,   E = +-sqrt(m^2 + (hv k)^2).
hv: hbar times velocity (eV nm); q: momentum along the ribbon (1/nm);
k: transverse wave number (1/nm); sx, sy, sz: Pauli matrices.
Finite walls have mass M and scalar potential U (both eV).
The example uses rough values for an InSb quantum well.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import expm, eigvalsh
from scipy.optimize import brentq

I2 = np.eye(2, dtype=complex)
sx = np.array([[0, 1], [1, 0]], dtype=complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0 + 0j, -1.0])

gap, hv, W = 0.35, 0.65, 20.0
m = gap / 2
temperature = 77.0
pi = np.pi


def generator(E, mass, q=0.0):
    """Matrix G in d psi/dx = G psi, directly from H psi = E psi."""
    return (1j / hv) * sx @ (E * I2 - mass * sz - hv * q * sy)


def shooting_levels(mass, width=W, q=0.0, right_ratio=1j, limit=0.45):
    """All levels in the window, by propagating the original spinor."""
    def mismatch(E):
        psi = expm(generator(E, mass, q) * width) @ np.array([1, -1j])
        return (psi[1] - right_ratio * psi[0]).imag
    grid = np.linspace(-limit, limit, 1200)
    values = [mismatch(E) for E in grid]
    return np.array([brentq(mismatch, grid[i], grid[i + 1], xtol=1e-13)
                     for i in range(len(grid) - 1)
                     if values[i] * values[i + 1] < 0])


def k_formula(n, width=W):
    """n-th positive root of tan(k width) = -2 hv k / gap."""
    def f(k):
        return gap * np.sin(k * width) + 2 * hv * k * np.cos(k * width)
    return brentq(f, (n - 0.5) * pi / width, n * pi / width, xtol=1e-14)


def both_signs(positive, limit=0.45):
    positive = np.array([E for E in positive if E < limit])
    return np.sort(np.concatenate([-positive, positive]))


def same_levels(found, expected, tol=1e-8):
    assert len(found) == len(expected), (found, expected)
    assert np.allclose(found, expected, rtol=0, atol=tol), (found, expected)


# Spinor ratio in very heavy walls, from the evanescent eigenvectors.
values, vectors = np.linalg.eig(generator(0.2, 1e4, q=0.1))
decay_right = vectors[:, np.argmin(values.real)]
decay_left = vectors[:, np.argmax(values.real)]
assert abs(decay_right[1] / decay_right[0] - 1j) < 1e-3
assert abs(decay_left[1] / decay_left[0] + 1j) < 1e-3

# Complete level list in the window, at zero and nonzero q.
ks = np.array([k_formula(n) for n in range(1, 9)])
Es = np.sqrt(m**2 + (hv * ks)**2)
shot = shooting_levels(m)
same_levels(shot, both_signs(Es))
q_test = 0.2
same_levels(shooting_levels(m, q=q_test),
            both_signs(np.sqrt(Es**2 + (hv * q_test)**2)))

# Zero gap: k W = (n - 1/2) pi.
same_levels(shooting_levels(0.0),
            both_signs([hv * (n - 0.5) * pi / W for n in range(1, 9)]))

# Interior mass opposite to both walls: plus sign and in-gap levels.
reverse_k = [brentq(lambda k: m * np.sin(k * W) - hv * k * np.cos(k * W),
                    n * pi / W, (n + 0.5) * pi / W, xtol=1e-14)
             for n in range(1, 8)]
kappa = brentq(lambda a: m * np.tanh(a * W) - hv * a,
               0.1 * m / hv, 1.1 * m / hv, xtol=1e-15)
E_ingap = np.sqrt(m**2 - (hv * kappa)**2)
reverse_E = [E_ingap] + [np.sqrt(m**2 + (hv * k)**2) for k in reverse_k]
same_levels(shooting_levels(-m), both_signs(reverse_E))
narrow = shooting_levels(-m, width=0.8 * hv / m)
assert not np.any(abs(narrow) < m)

# Walls opposite to each other: k W = n pi and one zero mode.
opposite = [np.sqrt(m**2 + (hv * n * pi / W)**2) for n in range(1, 8)]
same_levels(shooting_levels(m, right_ratio=-1j),
            np.sort(np.append(both_signs(opposite), 0.0)))


def wall_ratio(M, U=0.0):
    return lambda E: np.sqrt((M - E + U) / (M + E - U))


def finite_wall_energy(n, ratio):
    """Conduction level from k W + 2 arctan(t/r) = n pi."""
    def phase(E):
        p = np.sqrt(E**2 - m**2)
        t = p / (E + m)
        return p * W / hv + 2 * np.arctan(t / ratio(E)) - n * pi
    top = np.sqrt(m**2 + (hv * n * pi / W)**2)
    return brentq(phase, m * (1 + 1e-12), top, xtol=1e-14)


def plane_wave_levels(M, U=0.0, q=0.0, cutoff=160):
    """Diagonalize ribbon plus finite walls in a periodic box."""
    box = W + 6.0
    index = np.arange(-cutoff, cutoff + 1)
    difference = index[:, None] - index[None, :]
    inside = (W / box) * np.sinc(difference * W / box)
    one = np.eye(len(index))
    H = (np.kron(sx, np.diag(hv * 2 * pi * index / box))
         + np.kron(sy, hv * q * one)
         + np.kron(sz, M * one + (m - M) * inside)
         + np.kron(I2, U * (one - inside)))
    return eigvalsh(H)


M_test, U_test = 2.0, 0.4
levels = plane_wave_levels(M_test, q=0.1)
levels = levels[levels > 0][:2]
expected = [np.hypot(finite_wall_energy(n, wall_ratio(M_test)), hv * 0.1)
            for n in (1, 2)]
# Plane-wave truncation at the mass steps limits the accuracy here.
assert np.allclose(levels, expected, rtol=0, atol=5e-5), (levels, expected)
levels = plane_wave_levels(M_test, U=U_test)
electrons = levels[levels > 0][:2]
holes = -levels[levels < 0][::-1][:2]
for found, U in ((electrons, U_test), (holes, -U_test)):
    expected = [finite_wall_energy(n, wall_ratio(M_test, U)) for n in (1, 2)]
    assert np.allclose(found, expected, rtol=0, atol=5e-5), (found, expected)

# Approach to the infinite-mass result is inversely proportional to M.
change_200 = finite_wall_energy(1, wall_ratio(200.0)) - Es[0]
change_400 = finite_wall_energy(1, wall_ratio(400.0)) - Es[0]
assert abs(change_200 / change_400 - 2) < 0.02

# Density at edge and centre, from propagation at the shooting energy.
E_shot = shot[shot > 0][0]
edge_spinor = np.array([1, -1j])
centre_spinor = expm(generator(E_shot, m) * W / 2) @ edge_spinor
edge_ratio = np.vdot(edge_spinor, edge_spinor).real
edge_ratio /= np.vdot(centre_spinor, centre_spinor).real
assert abs(edge_ratio - (1 + np.cos(ks[0] * W))) < 1e-8

# Effective-width approximation improves rapidly in a wider ribbon.
length = 2 * hv / gap
k_effective = pi / (W + length)
error = abs(k_effective / ks[0] - 1)
error_wide = abs(pi / (4 * W + length) / k_formula(1, 4 * W) - 1)
assert error < 0.02 and error_wide < error / 30

# Interband transfer of one mode in a uniform field along the ribbon.
F_test = pi * Es[0]**2 / hv
s_end = 30 * Es[0] / (hv * F_test)


def mode_matrix(s):
    return hv * F_test * s * sy + Es[0] * sz


start = np.linalg.eigh(mode_matrix(-s_end))[1][:, 0]
run = solve_ivp(lambda s, c: -1j * (mode_matrix(s) @ c), (-s_end, s_end),
                start, method="DOP853", rtol=1e-9, atol=1e-11)
upper = np.linalg.eigh(mode_matrix(s_end))[1][:, 1]
transfer = abs(np.vdot(upper, run.y[:, -1]))**2
transfer_formula = np.exp(-pi * Es[0]**2 / (hv * F_test))
assert abs(transfer - transfer_formula) < 2e-3

# Example values and rough estimates for neglected effects.
# The Rashba scale is not a level shift: the first-order shift vanishes at q = 0.
# The remote-band scale does not bound the effect of an electron-hole asymmetric term.
velocity = hv * 1e-9 * const.e / const.hbar
mass_unit = const.e / velocity**2 / const.m_e
free_term = const.hbar**2 / (2 * const.m_e) / const.e * 1e18
kT = const.k * temperature / const.e
parabolic = (hv * pi / W)**2 / gap
offset_fraction = 0.2
offset_r = np.sqrt((1 + offset_fraction) / (1 - offset_fraction))
E_electron = finite_wall_energy(1, lambda E: offset_r)
E_hole = finite_wall_energy(1, lambda E: 1 / offset_r)
remote_factor, rashba = 5.0, 0.01
thickness, bulk_gap, heavy_mass = 12.0, 0.20, 0.30
hv_growth = hv * np.sqrt(4 / 3)
well = [np.hypot(bulk_gap / 2, hv_growth * j * pi / thickness)
        for j in (1, 2)]
heavy = free_term * (pi / thickness)**2 / heavy_mass
well_gap = bulk_gap / 2 + well[0] + heavy
field_MV_cm = 0.05
field = field_MV_cm / 10
exponent = pi * Es[0]**2 / (hv * field)

print(f"gap (rough input) = {gap:.2f} eV")
print(f"hbar v (rough input) = {hv:.2f} eV nm")
print(f"ribbon width = {W:.1f} nm")
print(f"velocity = {velocity:.3e} m/s")
print(f"length 2 hbar v/gap = {length:.3f} nm")
for n in (1, 2, 3):
    print(f"n={n}: k = {ks[n-1]:.5f} 1/nm, kW = {ks[n-1]*W:.4f} rad, "
          f"E = {Es[n-1]:.5f} eV")
print(f"n=1 tan(kW) = {np.tan(ks[0]*W):.5f}")
print(f"n=1 -2 hbar v k/gap = {-2*hv*ks[0]/gap:.5f}")
print(f"n=1 level from spinor propagation = {E_shot:.5f} eV")
print(f"n=1 shift above half-gap = {1000*(Es[0]-m):.2f} meV")
print(f"ribbon gap 2 E1 = {2*Es[0]:.5f} eV")
print(f"spacing E2-E1 = {1000*(Es[1]-Es[0]):.2f} meV")
print(f"parabolic hard-wall shift = {1000*parabolic:.2f} meV")
print(f"effective-width k1 = {k_effective:.5f} 1/nm")
print(f"effective-width relative error = {100*error:.2f} %")
print(f"edge/centre density, n=1 = {edge_ratio:.4f}")
print(f"band-edge mass without ribbon = {m*mass_unit:.4f} m_e")
print(f"n=1 mode mass = {Es[0]*mass_unit:.4f} m_e")
print(f"in-gap level, reversed interior = {1000*E_ingap:.3f} meV")
for M in (0.3, 2.0):
    change = finite_wall_energy(1, wall_ratio(M)) - Es[0]
    print(f"E1 change for wall mass {M:.1f} eV = {1000*change:.2f} meV")
print(f"wall offset fraction U/M (trial) = {offset_fraction:.2f}")
print(f"conduction E1 change from offset = {1000*(E_electron-Es[0]):.2f} meV")
print(f"hole |E1| change from offset = {1000*(E_hole-Es[0]):.2f} meV")
print(f"remote-band factor (rough) = {remote_factor:.1f} hbar^2/(2 m_e)")
print(f"remote-band energy scale = "
      f"{1000*remote_factor*free_term*ks[0]**2:.2f} meV")
print(f"Rashba coefficient (rough) = {rashba:.2f} eV nm")
print(f"Rashba energy scale = {1000*rashba*ks[0]:.2f} meV")
print(f"well thickness = {thickness:.1f} nm")
print(f"bulk gap (rough input) = {bulk_gap:.2f} eV")
print(f"heavy-hole mass (rough input) = {heavy_mass:.2f} m_e")
print(f"well gap, hard-wall estimate = {well_gap:.3f} eV")
print(f"second electron well subband above first = "
      f"{1000*(well[1]-well[0]):.1f} meV")
print(f"second heavy-hole subband below first = {3000*heavy:.1f} meV")
print(f"temperature = {temperature:.0f} K")
print(f"thermal energy = {1000*kT:.2f} meV")
print(f"Boltzmann factor, mode 2/mode 1 = {np.exp(-(Es[1]-Es[0])/kT):.2e}")
print(f"field along ribbon = {field_MV_cm:.2f} MV/cm")
print(f"interband tunnelling exponent = {exponent:.2f}")
print(f"interband tunnelling probability = {np.exp(-exponent):.2e}")
print("tests ok")
```

Printed output:

```
gap (rough input) = 0.35 eV
hbar v (rough input) = 0.65 eV nm
ribbon width = 20.0 nm
velocity = 9.875e+05 m/s
length 2 hbar v/gap = 3.714 nm
n=1: k = 0.13399 1/nm, kW = 2.6798 rad, E = 0.19547 eV
n=2: k = 0.27441 1/nm, kW = 5.4883 rad, E = 0.24988 eV
n=3: k = 0.42114 1/nm, kW = 8.4228 rad, E = 0.32490 eV
n=1 tan(kW) = -0.49768
n=1 -2 hbar v k/gap = -0.49768
n=1 level from spinor propagation = 0.19547 eV
n=1 shift above half-gap = 20.47 meV
ribbon gap 2 E1 = 0.39095 eV
spacing E2-E1 = 54.41 meV
parabolic hard-wall shift = 29.79 meV
effective-width k1 = 0.13248 1/nm
effective-width relative error = 1.13 %
edge/centre density, n=1 = 0.1047
band-edge mass without ribbon = 0.0316 m_e
n=1 mode mass = 0.0353 m_e
in-gap level, reversed interior = 1.606 meV
E1 change for wall mass 0.3 eV = -4.94 meV
E1 change for wall mass 2.0 eV = -0.56 meV
wall offset fraction U/M (trial) = 0.20
conduction E1 change from offset = 1.08 meV
hole |E1| change from offset = -1.20 meV
remote-band factor (rough) = 5.0 hbar^2/(2 m_e)
remote-band energy scale = 3.42 meV
Rashba coefficient (rough) = 0.01 eV nm
Rashba energy scale = 1.34 meV
well thickness = 12.0 nm
bulk gap (rough input) = 0.20 eV
heavy-hole mass (rough input) = 0.30 m_e
well gap, hard-wall estimate = 0.329 eV
second electron well subband above first = 185.0 meV
second heavy-hole subband below first = 26.1 meV
temperature = 77 K
thermal energy = 6.64 meV
Boltzmann factor, mode 2/mode 1 = 2.75e-04
field along ribbon = 0.05 MV/cm
interband tunnelling exponent = 36.94
interband tunnelling probability = 9.10e-17
tests ok
```
